Sign of the triple-dipole term: equilateral, bent and linear quartet Na₃

STATEMENT

Three identical isotropic atoms have the interior angles A, B, C and the side lengths r₁₂, r₂₃, r₃₁. Their triple-dipole energy is

E₃ = C₉ f / (r₁₂ r₂₃ r₃₁)³, with f = 1 + 3 cos A cos B cos C and C₉ > 0.

Positive E₃ is called repulsive and negative E₃ attractive, with the energy of separated atoms as zero. The sign of E₃ is the sign of f:

- Equilateral triangle: f = 11/8, repulsive.
- Any right triangle: f = 1, repulsive.
- Collinear atoms: f = −2, attractive.
- Isosceles triangle with apex angle θ: f changes sign once, at θ₀ = arccos[(3 − √33)/6] = 117.2°.

An obtuse angle alone therefore does not make the term attractive. For a triangle of any shape with largest angle γ:

- γ < 117.2°: repulsive.
- 117.2° < γ < 125.3°: either sign, depending on the other two angles.
- γ > 125.3°: attractive.

MODEL FOR THE NUMBERS

Quartet Na₃ has three parallel valence spins. The model places one isotropic charged oscillator on each fixed nucleus, couples the oscillators as point dipoles without retardation, and leaves out overlap and exchange. The assumed parameters are a polarisability volume α₀ = 24 Å³ and an oscillator quantum ħω₀ = 2 eV. Two sides have the fixed length R = 8 Å, and the angle θ between them opens from 60° (equilateral) to 180° (linear). All energies below belong to this model.

WRONG ATTEMPT (the conclusion is false)

Question: at which apex angle does E₃ change sign, and what is its sign at θ = 105°?

W1. At the equilateral end f = 11/8, and at the linear end f = −2. The sign changes in between.
W2. For θ above 90° the apex cosine is negative and the two base cosines are positive, so the product of the three cosines is negative.
W3. The product is negative, so E₃ is attractive for every obtuse triangle.
W4. For θ below 90° all three cosines are positive and E₃ is repulsive. The change of sign is therefore at 90°.

Wrong answer: E₃ changes sign at 90° and is attractive at 105°.

SYMPTOM

At θ = 90° one cosine vanishes, so f = 1. The energy there is C₉/(2√2 R⁹), which is positive. E₃ is a continuous function of θ, so it stays positive over some range beyond the right angle. A change of sign at 90° would require E₃ = 0 there.

FAULTY LINE

The faulty line is W3. It takes the sign of the product for the sign of f and so overlooks the 1. The correct condition for attraction is

cos A cos B cos C < −1/3.

W1 and W2 are correct. W4 fails because it uses W3.

MENDED DERIVATION

Step 1: energy of the coupled oscillators. Let n be the unit vector along the side from atom i to atom j, and r its length. The dipole coupling is described by the 3 × 3 block

T_ij = (3 n nᵀ − 1)/r³,

with T_ii = 0. The three atoms together give a symmetric 9 × 9 matrix T with eigenvalues λ. The squared normal frequencies are ω₀²(1 − α₀λ), so the zero-point energy is

E = (ħω₀/2) Σ √(1 − α₀λ).

Each block has the norm 2/r³, and no side is shorter than R on the path considered. Hence |α₀λ| ≤ 4α₀/R³ = 0.188, and the root may be expanded:

√(1 − x) = 1 − x/2 − x²/8 − x³/16 − …

The first-order term vanishes because Tr T = 0. The second-order term is a sum over pairs. The third-order term is

E₃ = −(ħω₀ α₀³/32) Tr T³.

Since T_ii = 0, each contribution to Tr T³ runs once round the triangle. There are three starting points and two senses, all with the same value, so Tr T³ = 6 Tr(T₁₂T₂₃T₃₁).

Step 2: the trace. Let a, b, c be the unit vectors along the sides, taken in order round the triangle. Multiplying out gives

Tr[(3aaᵀ − 1)(3bbᵀ − 1)(3ccᵀ − 1)]
= 27 (a·b)(b·c)(c·a) − 9[(a·b)² + (b·c)² + (c·a)²] + 6.

Each scalar product is minus the cosine of an interior angle. Write P = cos A cos B cos C. From A + B + C = π it follows that cos C + cos A cos B = sin A sin B. Squaring this gives

cos²A + cos²B + cos²C = 1 − 2P.

The trace is then −27P − 9(1 − 2P) + 6 = −3(1 + 3P). Inserting it in E₃ yields

E₃ = C₉(1 + 3P)/(r₁₂ r₂₃ r₃₁)³, with C₉ = (9/16) ħω₀ α₀³.

Step 3: the isosceles path. Both base angles are (π − θ)/2, with cosine sin(θ/2), and the base has the length 2R sin(θ/2). With u = cos θ,

f = 1 + 3 cos θ sin²(θ/2) = 1 + (3/2)(u − u²),
E₃ = C₉ f / [8R⁹ sin³(θ/2)].

The derivative df/du = (3/2)(1 − 2u) is positive for u < 1/2. As θ opens from the equilateral to the linear shape, u falls from 1/2 to −1, and f falls steadily from 11/8 to −2. It has one zero on the way, where 3u² − 3u − 2 = 0. The root inside the range is u = (3 − √33)/6, which gives θ₀ = 117.2°.

Step 4: any triangle. Let the two angles other than γ differ by δ. The product formula for cosines gives

f = 1 + (3/2) cos γ (cos δ − cos γ).

For γ up to a right angle, P ≥ 0 and f ≥ 1. For obtuse γ, f decreases as cos δ grows, and cos δ lies between −cos γ and 1. The lowest f belongs to the isosceles shape, δ = 0, and is positive for γ < θ₀. The upper bound, approached as one angle shrinks to zero, is 1 − 3 cos²γ. It is negative once cos γ < −1/√3, that is, for γ > 125.3°. Between the two limits the isosceles shape is attractive and a sufficiently thin one is repulsive.

SIZE OF THE ERROR IN THE Na₃ MODEL

The assumed parameters give C₉ = 15552 eV Å⁹. Along the path:

θ = 60° (equilateral): E₃ = (11/8) C₉/R⁹ = 0.159 meV
θ = 90°: E₃ = C₉/(2√2 R⁹) = 0.0410 meV
θ = 105°: E₃ = 0.0148 meV
θ = 117.2°: E₃ = 0
θ = 180° (linear): E₃ = −C₉/(4R⁹) = −0.0290 meV

The wrong answer places the change of sign 27.2° too early. It gives the wrong sign over 22.7 % of the angular path from equilateral to linear. At 105° it predicts attraction where the model has a repulsion of 0.0148 meV.

Within the misjudged range f falls and sin(θ/2) grows, so the repulsion falls steadily from its value at the right angle to zero. That starting value is √2 times the magnitude of the attraction in the linear trimer. The two end points themselves keep their correct signs, so the slip does not alter the energy difference between the equilateral and linear shapes, E₃(equilateral) − E₃(linear) = (13/8) C₉/R⁹ = 0.188 meV. It gives the wrong sign for the bent shapes with θ between 90° and 117.2°.